# Spin-Orbit and Strain Splitting of the Silicon-Vacancy Ground Doublet in Diamond: a numerical check

```python
# Result under test: for an orbital doublet (e_x, e_y) with spin 1/2 and
#   H = (lam/2) sigma_y s_z + alpha sigma_z + beta sigma_x
# the splitting is Delta = sqrt(lam^2 + delta^2), delta = 2 sqrt(alpha^2 + beta^2).
# sigma: orbital Pauli matrices, s: spin Pauli matrices, lam: spin-orbit splitting,
# alpha, beta: E-symmetry strain energies, d, f: strain coefficients.
# Case: ground doublet of the negative silicon-vacancy centre in diamond.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)
I2 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def doublet_hamiltonian(lam, alpha, beta):
    return lam / 2 * np.kron(SY, SZ) + np.kron(alpha * SZ + beta * SX, I2)


def pair_gap(hamiltonian):
    """Distance between the two lowest Kramers pairs, by diagonalization."""
    levels = np.linalg.eigvalsh(hamiltonian)
    assert abs(levels[1] - levels[0]) < 1e-9 and abs(levels[3] - levels[2]) < 1e-9
    return levels[2] - levels[0]


# --- Symmetry group: threefold rotations about z, with and without mirror y -> -y.
# Inversion acts trivially on strain, spin and even orbitals.
group = []
for k in range(3):
    t = 2 * np.pi * k / 3
    rot = np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0], [0, 0, 1]])
    spin_rot = np.diag([np.exp(-0.5j * t), np.exp(0.5j * t)])
    group.append((rot, spin_rot))
    group.append((rot @ np.diag([1.0, -1.0, 1.0]), spin_rot @ (-1j * SY)))

# Allowed strain-free operators: average a random Hermitian matrix over the group
# and over time reversal; only the identity and sigma_y s_z may survive.
raw = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
raw = raw + raw.conj().T
flip = np.kron(I2, 1j * SY)
raw = (raw + flip @ raw.conj() @ flip.conj().T) / 2
averaged = np.zeros((4, 4), complex)
for R, U in group:
    W = np.kron(R[:2, :2], U)
    averaged += W @ raw @ W.conj().T / len(group)
so_matrix = np.kron(SY, SZ)
c_unit = np.trace(averaged).real / 4
c_so = np.trace(averaged @ so_matrix).real / 4
assert np.allclose(averaged, c_unit * np.eye(4) + c_so * so_matrix, atol=1e-12)
assert abs(c_so) > 1e-3

# Allowed strain coupling: average a random linear map from strain to orbital matrix.
K = rng.normal(size=(3, 3, 2, 2))
K = K + K.transpose(0, 1, 3, 2)


def averaged_strain_matrix(strain):
    total = np.zeros((2, 2))
    for R, _ in group:
        D = R[:2, :2]
        total += D.T @ np.einsum('ij,ijab->ab', R @ strain @ R.T, K) @ D
    return total / len(group)


def strain_energies(strain, d, f):
    alpha = d * (strain[0, 0] - strain[1, 1]) + f * strain[0, 2]
    beta = 2 * d * strain[0, 1] - f * strain[1, 2]
    return alpha, beta


unit_xx = np.diag([1.0, 0.0, 0.0])
unit_zx = np.zeros((3, 3))
unit_zx[0, 2] = unit_zx[2, 0] = 1.0
m_xx, m_zx = averaged_strain_matrix(unit_xx), averaged_strain_matrix(unit_zx)
d_test, f_test = (m_xx[0, 0] - m_xx[1, 1]) / 2, (m_zx[0, 0] - m_zx[1, 1]) / 2
for _ in range(5):
    e = rng.normal(size=(3, 3))
    e = e + e.T
    m = averaged_strain_matrix(e)
    assert np.allclose([(m[0, 0] - m[1, 1]) / 2, m[0, 1]],
                       strain_energies(e, d_test, f_test), atol=1e-11)

# --- Quadrature law, orbital moment, weak strain and vector addition of strains.
for _ in range(50):
    lam, a, b = rng.normal(size=3)
    H = doublet_hamiltonian(lam, a, b)
    gap = pair_gap(H)
    gap_so = pair_gap(doublet_hamiltonian(lam, 0, 0))
    gap_strain = pair_gap(doublet_hamiltonian(0, a, b))
    assert abs(gap_so - abs(lam)) < 1e-12
    assert abs(gap_strain - 2 * np.hypot(a, b)) < 1e-12
    assert abs(gap - np.hypot(gap_so, gap_strain)) < 1e-12
    vectors = np.linalg.eigh(H)[1]
    for columns, sign in ((vectors[:, :2], -1), (vectors[:, 2:], 1)):
        block = columns.conj().T @ so_matrix @ columns
        assert np.allclose(block, sign * lam / gap * np.eye(2), atol=1e-10)
weak = 0.02
rise = pair_gap(doublet_hamiltonian(1, weak / 2, 0)) - 1
assert abs(rise / (weak**2 / 2) - 1) < 1e-3   # next term is relative weak^2/4
g1 = pair_gap(doublet_hamiltonian(0, 0.3, 0.4))
g2 = pair_gap(doublet_hamiltonian(0, 0.6, 0.8))
assert abs(pair_gap(doublet_hamiltonian(0, 0.9, 1.2)) - (g1 + g2)) < 1e-12

# --- Projection from the full L.S operator with a distant third orbital.
L = np.zeros((3, 3, 3), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j, k], L[i, k, j] = -1j, 1j
projection_errors = []
for distance in (100.0, 1000.0):
    V = np.array([[0.4, 0.3, 0.2], [0.3, -0.4, 0.1], [0.2, 0.1, distance]])
    H = np.kron(V, I2) + sum(np.kron(L[i], s) / 2 for i, s in enumerate((SX, SY, SZ)))
    projection_errors.append(abs(pair_gap(H) - np.hypot(1.0, 2 * np.hypot(0.4, 0.3))))
assert projection_errors[0] < 0.01
assert 8 < projection_errors[0] / projection_errors[1] < 12

# --- Worked example; energies in meV unless said otherwise. Rough typical inputs.
lam = 0.2
d_eV, f_eV = 5.0, -1.0
axial_strain, poisson, young_GPa = 1e-4, 0.1, 1050.0
axes = np.array([[-1, -1, 2], [1, -1, 0], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
assert np.allclose(np.cross(axes[0], axes[1]), axes[2])
crystal_strain = axial_strain * np.diag([1, -poisson, -poisson])
local = axes @ crystal_strain @ axes.T
alpha, beta = strain_energies(local, 1e3 * d_eV, 1e3 * f_eV)
delta = pair_gap(doublet_hamiltonian(0, alpha, beta))
Delta = pair_gap(doublet_hamiltonian(lam, alpha, beta))
assert abs(Delta - np.sqrt(lam**2 + delta**2)) < 1e-12
for signs in ((1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
    turned = axes @ np.diag(signs)
    a, b = strain_energies(turned @ crystal_strain @ turned.T, 1e3 * d_eV, 1e3 * f_eV)
    assert abs(pair_gap(doublet_hamiltonian(lam, a, b)) - Delta) < 1e-12
a, b = strain_energies(local, 1e3 * d_eV, -1e3 * f_eV)
Delta_other_f = pair_gap(doublet_hamiltonian(lam, a, b))
GHz_per_meV = 1e-3 * const.e / const.h / 1e9

# --- Vibronic model: two modes of quantum omega, linear coupling with Jahn-Teller
# energy E_JT, quadratic (warping) coupling; all in meV.
omega, E_JT, warp = 80.0, 40.0, 1.5


def vibronic_operators(warping, quanta):
    n = quanta + 3
    lower = np.diag(np.sqrt(np.arange(1, n)), 1)
    q_big = (lower + lower.T) / np.sqrt(2)
    m = quanta + 1
    q, q2, one = q_big[:m, :m], (q_big @ q_big)[:m, :m], np.eye(m)
    nx, ny = np.divmod(np.arange(m * m), m)
    keep = np.where(nx + ny <= quanta)[0]

    def cut(operator):
        return operator[np.ix_(keep, keep)]

    k = np.sqrt(2 * E_JT * omega)
    part_z = k * cut(np.kron(q, one)) + warping * cut(np.kron(q2, one) - np.kron(one, q2))
    part_x = k * cut(np.kron(one, q)) - 2 * warping * cut(np.kron(q, q))
    unit = np.eye(len(keep))
    H0 = np.kron(I2, np.diag(omega * (nx + ny + 1.0)[keep]))
    H0 = H0 + np.kron(SZ.real, part_z) + np.kron(SX.real, part_x)
    return H0, np.kron(SX, unit), np.kron(SY, unit), np.kron(SZ, unit)


def reduction_factors(operators):
    H0, _, oy, oz = operators
    energies, states = np.linalg.eigh(H0)
    assert energies[1] - energies[0] < 1e-8
    pair = states[:, :2]
    p = np.linalg.eigvalsh(pair.T @ oy @ pair)[1]
    q = np.linalg.eigvalsh(pair.T @ oz @ pair)[1]
    return p, q, energies[2] - energies[0]


vibronic = {}
for name, w in (("linear", 0.0), ("warped", warp)):
    ops = vibronic_operators(w, 16)
    p, q, first = reduction_factors(ops)
    p_small = reduction_factors(vibronic_operators(w, 12))[0]
    assert abs(p - p_small) < 1e-3      # basis convergence
    if w == 0:
        assert abs(q - (1 + p) / 2) < 1e-8
    worst = 0.0
    for angle in np.arange(12) * np.pi / 6:
        bare = delta / (2 * q)
        H = ops[0] + lam / (2 * p) * ops[2]
        H = H + bare * (np.cos(angle) * ops[3] + np.sin(angle) * ops[1])
        levels = np.linalg.eigvalsh(H)
        worst = max(worst, abs((levels[1] - levels[0]) / Delta - 1))
    vibronic[name] = (p, q, first, worst)
assert vibronic["linear"][3] < 1e-3
assert vibronic["warped"][3] < 0.02
barrier = E_JT * omega * (1 / (omega - 2 * warp) - 1 / (omega + 2 * warp))

# --- Magnetic field and temperature.
field, orbital_factor = 0.1, 0.1
mu_B = 1e3 * const.physical_constants["Bohr magneton in eV/T"][0]
g_spin = abs(const.physical_constants["electron g factor"][0])
zeeman = {}
for name, spin, along in (("across axis", SX, 0), ("along axis", SZ, 1)):
    H = doublet_hamiltonian(lam, alpha, beta)
    H = H + mu_B * field * (g_spin / 2 * np.kron(I2, spin)
                            + along * orbital_factor * np.kron(SY, I2))
    E = np.linalg.eigvalsh(H)
    change = (E[2] + E[3] - E[0] - E[1]) / 2 - Delta
    zeeman[name] = (change, max(E[1] - E[0], E[3] - E[2]))
kB = 1e3 * const.k / const.e


def upper_share(gap, temperature):
    return 1 / (1 + np.exp(gap / (kB * temperature)))


print(f"spin-orbit splitting lambda (rough input): {lam:.3f} meV")
print(f"strain coefficient d (rough input): {d_eV:.1f} eV")
print(f"strain coefficient f (rough input): {f_eV:.1f} eV")
print(f"axial strain along [100] (input): {axial_strain:.1e}")
print(f"Poisson ratio (rough input): {poisson:.2f}")
print(f"Young modulus (rough input): {young_GPa:.0f} GPa")
print(f"stress along [100]: {young_GPa * axial_strain:.2f} GPa")
print(f"defect frame eps_xx - eps_yy: {local[0, 0] - local[1, 1]:.3e}")
print(f"defect frame eps_xy: {local[0, 1]:.3e}")
print(f"defect frame eps_zx: {local[0, 2]:.3e}")
print(f"defect frame eps_yz: {local[1, 2]:.3e}")
print(f"alpha: {alpha:.4f} meV")
print(f"beta: {beta:.4f} meV")
print(f"strain-only splitting delta: {delta:.4f} meV")
print(f"total splitting Delta (diagonalized): {Delta:.4f} meV")
print(f"total splitting Delta: {Delta * GHz_per_meV:.1f} GHz")
print(f"plain sum lambda + delta: {lam + delta:.4f} meV")
print(f"orbital moment factor lambda/Delta: {lam / Delta:.4f}")
print(f"Delta with opposite sign of f: {Delta_other_f:.4f} meV")
for strain in (0.0, 1e-5, 3e-5, 1e-4, 3e-4):
    r = strain / axial_strain
    value = pair_gap(doublet_hamiltonian(lam, r * alpha, r * beta))
    print(f"sweep: strain {strain:.0e}, Delta {value:.4f} meV")
print(f"L.S model, relative gap 100: error {projection_errors[0]:.2e} (lambda=1)")
print(f"L.S model, relative gap 1000: error {projection_errors[1]:.2e} (lambda=1)")
print(f"vibrational quantum (rough input): {omega:.0f} meV")
print(f"Jahn-Teller energy (rough input): {E_JT:.0f} meV")
print(f"warping coupling (rough input): {warp:.1f} meV")
print(f"warping barrier: {barrier:.2f} meV")
for name, (p, q, first, worst) in vibronic.items():
    print(f"{name} vibronic: p = {p:.4f}, q = {q:.4f}")
    print(f"{name} vibronic: next level at {first:.1f} meV")
    print(f"{name} vibronic: bare spin-orbit splitting {lam / p:.3f} meV")
    print(f"{name} vibronic: largest relative error of Delta {worst:.1e}")
print(f"magnetic field (input): {field:.1f} T")
print(f"orbital Zeeman factor (rough input): {orbital_factor:.1f}")
for name, (change, split) in zeeman.items():
    print(f"field {name}: change of mean gap {change:.1e} meV")
    print(f"field {name}: largest Kramers splitting {split:.4f} meV")
for temperature in (4.0, 0.1):
    print(f"thermal energy at {temperature:.1f} K: {kB * temperature:.4f} meV")
    print(f"upper share at {temperature:.1f} K, no strain: {upper_share(lam, temperature):.2e}")
    print(f"upper share at {temperature:.1f} K, strained: {upper_share(Delta, temperature):.2e}")
print("OK")
```

Printed output:

```
spin-orbit splitting lambda (rough input): 0.200 meV
strain coefficient d (rough input): 5.0 eV
strain coefficient f (rough input): -1.0 eV
axial strain along [100] (input): 1.0e-04
Poisson ratio (rough input): 0.10
Young modulus (rough input): 1050 GPa
stress along [100]: 0.11 GPa
defect frame eps_xx - eps_yy: -3.667e-05
defect frame eps_xy: -3.175e-05
defect frame eps_zx: -2.593e-05
defect frame eps_yz: 4.491e-05
alpha: -0.1574 meV
beta: -0.2726 meV
strain-only splitting delta: 0.6296 meV
total splitting Delta (diagonalized): 0.6606 meV
total splitting Delta: 159.7 GHz
plain sum lambda + delta: 0.8296 meV
orbital moment factor lambda/Delta: 0.3027
Delta with opposite sign of f: 0.8606 meV
sweep: strain 0e+00, Delta 0.2000 meV
sweep: strain 1e-05, Delta 0.2097 meV
sweep: strain 3e-05, Delta 0.2751 meV
sweep: strain 1e-04, Delta 0.6606 meV
sweep: strain 3e-04, Delta 1.8994 meV
L.S model, relative gap 100: error 3.16e-03 (lambda=1)
L.S model, relative gap 1000: error 3.19e-04 (lambda=1)
vibrational quantum (rough input): 80 meV
Jahn-Teller energy (rough input): 40 meV
warping coupling (rough input): 1.5 meV
warping barrier: 3.00 meV
linear vibronic: p = 0.2970, q = 0.6485
linear vibronic: next level at 48.9 meV
linear vibronic: bare spin-orbit splitting 0.673 meV
linear vibronic: largest relative error of Delta 4.0e-05
warped vibronic: p = 0.2961, q = 0.6480
warped vibronic: next level at 45.9 meV
warped vibronic: bare spin-orbit splitting 0.675 meV
warped vibronic: largest relative error of Delta 3.7e-04
magnetic field (input): 0.1 T
orbital Zeeman factor (rough input): 0.1
field across axis: change of mean gap 9.3e-06 meV
field across axis: largest Kramers splitting 0.0110 meV
field along axis: change of mean gap 9.2e-07 meV
field along axis: largest Kramers splitting 0.0119 meV
thermal energy at 4.0 K: 0.3447 meV
upper share at 4.0 K, no strain: 3.59e-01
upper share at 4.0 K, strained: 1.28e-01
thermal energy at 0.1 K: 0.0086 meV
upper share at 0.1 K, no strain: 8.33e-11
upper share at 0.1 K, strained: 5.08e-34
OK
```
